# Shortest Unstable Ripple on a Stressed Solid Surface: test program

```python
"""
Result under test: a stressed elastic half-space with a free surface is
unstable to ripples longer than
    lambda_c = pi E gamma / ((1 - nu^2) sigma^2).
E: Young modulus, nu: Poisson ratio, gamma: surface energy, sigma: stress
along the ripple direction. The surface is h(x) = a cos(k x); solid is below.
Units inside: nm, GPa, J/m^2 (1 GPa nm = 1 J/m^2), seconds, kelvin.
The elastic energy is found by solving the rippled boundary problem and
integrating over the body, without using the small-slope energy formula.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def critical_wavelength(young, nu, gamma, stress):
    return np.pi * young * gamma / ((1 - nu**2) * stress**2)


def added_stress_basis(x, z, k, harmonics=8):
    """Decaying equilibrium stress fields; last axis runs over coefficients."""
    q = k * np.arange(1, harmonics + 1)
    phase = x[..., None] * q
    depth = z[..., None] * q
    decay = np.exp(depth)
    c, s = decay * np.cos(phase), decay * np.sin(phase)
    xx = np.concatenate([c, (depth + 2) * c], axis=-1)
    zz = np.concatenate([-c, -depth * c], axis=-1)
    xz = np.concatenate([s, (depth + 1) * s], axis=-1)
    return xx, zz, xz


def energy_density(sx, sy, sz, shear, young, nu):
    normal = sx**2 + sy**2 + sz**2
    mixed = sx * sy + sy * sz + sz * sx
    return (normal - 2*nu*mixed + 2*(1 + nu)*shear**2) / (2*young)


def ripple(k, amplitude, young, nu, gamma, stress, transverse=0.0):
    """Surface and elastic energy changes per area; crest, trough stress."""
    x = np.arange(64) * 2 * np.pi / (64 * k)
    h = amplitude * np.cos(k * x)
    slope = -amplitude * k * np.sin(k * x)
    xx, zz, xz = added_stress_basis(x, h, k)
    matrix = np.vstack([xz - slope[:, None] * xx,
                        zz - slope[:, None] * xz])
    load = np.concatenate([stress * slope, np.zeros_like(x)])
    coef = np.linalg.lstsq(matrix, load, rcond=None)[0]
    assert np.max(np.abs(matrix @ coef - load)) < 1e-8 * abs(stress)
    nodes, weights = np.polynomial.legendre.leggauss(80)
    bottom = -25 / k
    half = (h - bottom) / 2
    z = bottom + half[:, None] * (nodes + 1)
    xgrid = np.broadcast_to(x[:, None], z.shape)
    xx, zz, xz = added_stress_basis(xgrid, z, k)
    dx, sz, shear = xx @ coef, zz @ coef, xz @ coef
    sy = transverse + nu * (dx + sz)
    density = energy_density(stress + dx, sy, sz, shear, young, nu)
    density -= energy_density(stress, transverse, 0.0, 0.0, young, nu)
    elastic = np.mean(half * (density @ weights))
    surface = gamma * np.mean(np.sqrt(1 + slope**2) - 1)
    ends = added_stress_basis(np.array([0, np.pi / k]),
                              np.array([amplitude, -amplitude]), k)[0]
    return surface, elastic, stress + ends @ coef


def numerical_threshold(young, nu, gamma, stress, transverse):
    guess = critical_wavelength(young, nu, gamma, stress)

    def total(wavelength):
        k = 2 * np.pi / wavelength
        result = ripple(k, 0.01 / k, young, nu, gamma, stress, transverse)
        return result[0] + result[1]
    assert total(0.8 * guess) > 0 > total(1.2 * guess)
    return brentq(total, 0.5 * guess, 2 * guess)


def layer_compliance(k, thickness, film, base):
    """Surface u_x per unit shear traction, by minimizing potential energy."""
    top = np.linspace(0, thickness, 401)
    below = thickness + np.linspace(0, 18 / k, 1501)[1:]
    y = np.concatenate([top, below])
    length = np.diff(y)
    count = len(length)
    in_film = np.arange(count) < 400
    young = np.where(in_film, film[0], base[0])
    nu = np.where(in_film, film[1], base[1])
    shear = young / (2 * (1 + nu))
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    moduli = np.zeros((count, 3, 3))
    moduli[:, 0, 0] = moduli[:, 1, 1] = lame + 2 * shear
    moduli[:, 0, 1] = moduli[:, 1, 0] = lame
    moduli[:, 2, 2] = shear
    element = np.zeros((count, 4, 4))
    for point in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
        strain = np.zeros((count, 3, 4))
        strain[:, 0, 0], strain[:, 0, 2] = k * (1 - point), k * point
        strain[:, 1, 1], strain[:, 1, 3] = -1 / length, 1 / length
        strain[:, 2, 0], strain[:, 2, 2] = -1 / length, 1 / length
        strain[:, 2, 1], strain[:, 2, 3] = -k * (1 - point), -k * point
        product = strain.transpose(0, 2, 1) @ moduli @ strain
        element += 0.5 * length[:, None, None] * product
    dof = 2 * np.arange(count)[:, None] + np.arange(4)
    rows = np.repeat(dof, 4, axis=1).ravel()
    cols = np.tile(dof, (1, 4)).ravel()
    size = 2 * (count + 1)
    stiffness = coo_matrix((element.ravel(), (rows, cols)),
                           shape=(size, size)).tocsc()[:-2, :-2]
    load = np.zeros(size - 2)
    load[0] = 1
    return spsolve(stiffness, load)[0]


# Rough typical inputs for a sputtered TaN coating on silica-covered silicon.
# The layer calculation takes the silica as very deep and omits the silicon;
# a thin oxide on silicon gives the thin barrier a longer critical wavelength.
E, nu, gamma, sigma = 300.0, 0.25, 1.5, 3.0
thickness, thin = 200.0, 10.0
base_E, base_nu = 70.0, 0.17
room, anneal, expansion_difference = 293.0, 673.0, 3e-6
formula_volume, hold_time, prefactor = 0.020, 3600.0, 1e-3

lambda_c = critical_wavelength(E, nu, gamma, sigma)
k_c = 2 * np.pi / lambda_c

# Threshold for different moduli, stresses, signs and transverse stresses.
for case in [(E, nu, gamma, -sigma, -sigma), (E, nu, gamma, sigma, 0.0),
             (E, nu, gamma, sigma / 2, 1.0), (120.0, 0.4, 0.8, 1.7, -2.0)]:
    measured = numerical_threshold(*case)
    # The finite slope 0.01 leaves corrections of order slope squared.
    assert abs(measured / critical_wavelength(*case[:4]) - 1) < 2e-3
threshold = numerical_threshold(E, nu, gamma, -sigma, -sigma)

# Separate surface and elastic energies, and crest/trough stresses.
k_demo, a_demo = k_c / 2, 2.0
surface, elastic, ends = ripple(k_demo, a_demo, E, nu, gamma, -sigma, -sigma)
surface_formula = gamma * (a_demo * k_demo)**2 / 4
elastic_formula = -(1 - nu**2) * sigma**2 * k_demo * a_demo**2 / (2 * E)
assert abs(surface / surface_formula - 1) < 0.01
assert abs(elastic / elastic_formula - 1) < 0.01
contrast = (ends[1] - ends[0]) / (-sigma)
assert abs(contrast / (4 * a_demo * k_demo) - 1) < 0.01

# Layered compliance: uniform solid and very thin film limits.
film, base = (E, nu), (base_E, base_nu)
uniform = layer_compliance(k_c, thickness, film, film)
assert abs(uniform / (2 * (1 - nu**2) / (E * k_c)) - 1) < 1e-3
limit = layer_compliance(k_c, 1e-3 / k_c, film, base)
assert abs(limit / (2 * (1 - base_nu**2) / (base_E * k_c)) - 1) < 0.01
thick_change = layer_compliance(k_c, thickness, film, base) / uniform - 1
k_soft = 2 * np.pi / critical_wavelength(base_E, base_nu, gamma, sigma)
k_thin = brentq(lambda k: sigma**2 * layer_compliance(k, thin, film, base)
                - gamma, k_c, k_soft)
lambda_thin = 2 * np.pi / k_thin

# Thermal stress and stored energy, checked by solving Hooke's law.
thermal_strain = expansion_difference * (anneal - room)
thermal_stress = E * thermal_strain / (1 - nu)
hooke = np.array([[1, -nu], [-nu, 1]]) / E
solved = np.linalg.solve(hooke, [thermal_strain, thermal_strain])
assert np.allclose(solved, thermal_stress, rtol=1e-10)
hot_stress = sigma + thermal_stress
lambda_hot = critical_wavelength(E, nu, gamma, hot_stress)
stored = (1 - nu) * sigma**2 * thickness / E
biaxial = np.array([sigma, sigma])
density = 0.5 * biaxial @ hooke @ biaxial
assert abs(density * thickness / stored - 1) < 1e-10
stored_at_lambda = np.pi * gamma / (1 + nu)
assert abs(density * threshold / stored_at_lambda - 1) < 2e-3

# Surface diffusivity needed for one e-fold during the anneal.
k_hot = 2 * np.pi / lambda_hot
thermal_energy = boltzmann * anneal / 1e-18
peak_per_mobility = 27 * gamma * k_hot**4 / 256
mobility = 1 / (hold_time * peak_per_mobility)
diffusivity_nm = mobility * thermal_energy / formula_volume**(4 / 3)
diffusivity = diffusivity_nm * 1e-14


def negative_growth(k):
    a = 0.01 / k
    result = ripple(k, a, E, nu, gamma, -hot_stress, -hot_stress)
    site_density = formula_volume**(-2 / 3)
    transport = diffusivity_nm * site_density * formula_volume**2
    return transport / thermal_energy * k**2 * 4 * sum(result[:2]) / a**2


fastest = minimize_scalar(negative_growth, bounds=(0.3*k_hot, 0.99*k_hot),
                          method="bounded", options={"xatol": 1e-7})
lambda_fast = 4 * lambda_hot / 3
assert abs(2 * np.pi / fastest.x / lambda_fast - 1) < 5e-3
assert abs(-fastest.fun * hold_time - 1) < 0.01
barrier = boltzmann * anneal / charge * np.log(prefactor / diffusivity)
surface_stress_ratio = gamma * k_c / sigma

print("INPUTS: rough TaN coating values")
print(f"Young modulus = {E:.0f} GPa")
print(f"Poisson ratio = {nu:.2f} (dimensionless)")
print(f"surface energy = {gamma:.2f} J/m^2")
print(f"compressive stress magnitude = {sigma:.2f} GPa")
print(f"coating thickness = {thickness:.0f} nm")
print("MAIN RESULT")
print(f"plane-strain modulus = {E / (1 - nu**2):.1f} GPa")
print(f"critical wave number = {k_c:.5f} nm^-1")
print(f"critical wavelength = {lambda_c:.1f} nm")
print(f"critical wavelength converted = {10 * lambda_c:.0f} angstrom")
print(f"rippled-body numerical threshold = {threshold:.1f} nm")
print("RIPPLE AT TWICE THE CRITICAL WAVELENGTH")
print(f"wavelength = {2 * lambda_c:.1f} nm")
print(f"amplitude = {a_demo:.1f} nm")
print(f"amplitude times wave number = {a_demo*k_demo:.4f} (dimensionless)")
print(f"surface cost, formula = {1e3 * surface_formula:.4f} mJ/m^2")
print(f"surface cost, numerical = {1e3 * surface:.4f} mJ/m^2")
print(f"elastic change, formula = {1e3 * elastic_formula:.4f} mJ/m^2")
print(f"elastic change, numerical = {1e3 * elastic:.4f} mJ/m^2")
print(f"crest stress magnitude = {abs(ends[0]):.3f} GPa")
print(f"trough stress magnitude = {abs(ends[1]):.3f} GPa")
print("NEGLECTED EFFECTS: SUBSTRATE")
print(f"silica Young modulus, rough = {base_E:.0f} GPa")
print(f"silica Poisson ratio, rough = {base_nu:.2f} (dimensionless)")
print(f"compliance change, thick coating = {100 * thick_change:.4f} percent")
print(f"thin barrier thickness = {thin:.0f} nm")
print(f"thin barrier critical wavelength = {lambda_thin:.1f} nm")
print("NEGLECTED EFFECTS: HEATING AND ADHESION")
print(f"room temperature = {room:.0f} K")
print(f"anneal temperature = {anneal:.0f} K")
print(f"expansion difference, rough = {expansion_difference:.1e} K^-1")
print(f"added compressive stress = {thermal_stress:.3f} GPa")
print(f"hot stress magnitude = {hot_stress:.3f} GPa")
print(f"hot critical wavelength = {lambda_hot:.1f} nm")
print(f"stored energy in coating = {stored:.2f} J/m^2")
print(f"stored energy at H = lambda_c = {stored_at_lambda:.2f} J/m^2")
print(f"surface-stress traction ratio = {100*surface_stress_ratio:.2f} percent")
print("NEGLECTED EFFECTS: MASS TRANSPORT AT ANNEAL")
print(f"formula-unit volume, rough = {formula_volume:.3f} nm^3")
print(f"hold time = {hold_time:.0f} s")
print(f"fastest wavelength = {lambda_fast:.1f} nm")
print(f"surface diffusivity for one e-fold = {diffusivity:.2e} cm^2/s")
print(f"assumed diffusion prefactor = {prefactor:.1e} cm^2/s")
print(f"corresponding activation energy = {barrier:.2f} eV")
print("all tests passed")
```

Printed output:

```
INPUTS: rough TaN coating values
Young modulus = 300 GPa
Poisson ratio = 0.25 (dimensionless)
surface energy = 1.50 J/m^2
compressive stress magnitude = 3.00 GPa
coating thickness = 200 nm
MAIN RESULT
plane-strain modulus = 320.0 GPa
critical wave number = 0.03750 nm^-1
critical wavelength = 167.6 nm
critical wavelength converted = 1676 angstrom
rippled-body numerical threshold = 167.6 nm
RIPPLE AT TWICE THE CRITICAL WAVELENGTH
wavelength = 335.1 nm
amplitude = 2.0 nm
amplitude times wave number = 0.0375 (dimensionless)
surface cost, formula = 0.5273 mJ/m^2
surface cost, numerical = 0.5272 mJ/m^2
elastic change, formula = -1.0547 mJ/m^2
elastic change, numerical = -1.0536 mJ/m^2
crest stress magnitude = 2.775 GPa
trough stress magnitude = 3.225 GPa
NEGLECTED EFFECTS: SUBSTRATE
silica Young modulus, rough = 70 GPa
silica Poisson ratio, rough = 0.17 (dimensionless)
compliance change, thick coating = 0.0030 percent
thin barrier thickness = 10 nm
thin barrier critical wavelength = 121.2 nm
NEGLECTED EFFECTS: HEATING AND ADHESION
room temperature = 293 K
anneal temperature = 673 K
expansion difference, rough = 3.0e-06 K^-1
added compressive stress = 0.456 GPa
hot stress magnitude = 3.456 GPa
hot critical wavelength = 126.3 nm
stored energy in coating = 4.50 J/m^2
stored energy at H = lambda_c = 3.77 J/m^2
surface-stress traction ratio = 1.88 percent
NEGLECTED EFFECTS: MASS TRANSPORT AT ANNEAL
formula-unit volume, rough = 0.020 nm^3
hold time = 3600 s
fastest wavelength = 168.3 nm
surface diffusivity for one e-fold = 4.90e-12 cm^2/s
assumed diffusion prefactor = 1.0e-03 cm^2/s
corresponding activation energy = 1.11 eV
all tests passed
```
